# Weakening of an Air Pore's Normal Dipole by a Planar Electrode

## 1. What symmetry and dimensions fix

A spherical air pore of radius $a$ lies in a dielectric host, its centre a distance $d>a$ from a flat electrode. The applied field $E_0$ is normal to the electrode. The arrangement is unchanged by rotation about the normal through the pore centre, so the induced dipole $p$ must lie along that normal.

In the dipole approximation the electrode acts on the pore through a single extra field $E_{\rm el}$, taken at the pore centre. The electrostatics is linear, so $E_{\rm el}\propto p$. For a perfectly conducting plane and a point dipole, the one available length is $d$. Coulomb's law then requires

$$E_{\rm el}=c\,\frac{p}{4\pi\varepsilon_0\varepsilon_h d^3},$$

with $c$ a pure number. The pore's polarizability is proportional to its volume, hence to $a^3$. The relative change of $p$ therefore starts as $(a/d)^3$. What remains is the value of $c$, the sign of the effect, and the range in which the approximation holds.

**Conventions.** SI equations are used. The electrode is the plane $z=0$, the host fills $z>0$, and the pore centre is at $z=d$. If a skin of host of thickness $t$ separates pore and electrode, then $d=a+t$. The relative permittivities are $\varepsilon_h$ for the host and $\varepsilon_p=1$ for the pore, with $\varepsilon_h>1$. Both media are linear and isotropic. The field $E_0$ that the host would carry without the pore is held fixed in every comparison.

## 2. The isolated pore

Let $r$ and $\theta$ be polar coordinates about the pore centre, with $\theta=0$ along $+z$. Up to a constant, the potentials are

$$\phi_{\rm out}=-E_0r\cos\theta+\frac{A\cos\theta}{r^2},\qquad \phi_{\rm in}=-E_{\rm in}r\cos\theta .$$

Continuity of the potential at $r=a$ gives $E_{\rm in}=E_0-A/a^3$. Continuity of the normal displacement gives

$$\varepsilon_h\left(E_0+\frac{2A}{a^3}\right)=\varepsilon_pE_{\rm in}=\varepsilon_p\left(E_0-\frac{A}{a^3}\right).$$

Collecting the terms in $A$ gives $(\varepsilon_p+2\varepsilon_h)A/a^3=(\varepsilon_p-\varepsilon_h)E_0$, so

$$A=\beta a^3E_0,\qquad \beta=\frac{\varepsilon_p-\varepsilon_h}{\varepsilon_p+2\varepsilon_h},\qquad E_{\rm in}=\frac{3\varepsilon_h}{\varepsilon_p+2\varepsilon_h}E_0 .$$

The dipole is defined by the outer potential $p\cos\theta/(4\pi\varepsilon_0\varepsilon_hr^2)$. Hence $p=4\pi\varepsilon_0\varepsilon_hA$, and the isolated value is

$$p_0=4\pi\varepsilon_0\varepsilon_h\beta a^3E_0 .$$

For an air pore $\beta<0$: the dipole points against the applied field, because the pore lacks the polarization that the host around it has. The field inside the pore is nevertheless larger than $E_0$.

## 3. The field returned by the electrode

The applied potential $-E_0z$ vanishes on the electrode, so the potential of the pore plus that of the induced electrode charge must vanish there too. At lateral distance $\rho$ on the plane, the pore dipole contributes

$$-\frac{p\,d}{4\pi\varepsilon_0\varepsilon_h(\rho^2+d^2)^{3/2}} .$$

A dipole $p'$ at $z=-d$ contributes the same expression with $+p'd$ in the numerator. The sum vanishes for every $\rho$ if $p'=p$. The image of a normal dipole is therefore equal and parallel to it. It lies outside the host, so its potential obeys Laplace's equation throughout $z>0$, as required.

On its axis, at distance $R$, a dipole produces the field $2p/(4\pi\varepsilon_0\varepsilon_hR^3)$. With $R=2d$,

$$E_{\rm el}=\frac{2p}{4\pi\varepsilon_0\varepsilon_h(2d)^3}=\frac{p}{16\pi\varepsilon_0\varepsilon_hd^3},$$

so $c=1/4$.

The same field follows from the electrode charge. Write $s^2=\rho^2+d^2$. The pore dipole and its image give equal normal fields on the plane, and the induced charge density is

$$\sigma=\varepsilon_0\varepsilon_hE_z=\frac{p\,(2d^2-\rho^2)}{2\pi s^5}.$$

For the field in $z>0$, this charge may be regarded as lying in unbounded host material. Its normal field at the pore centre is

$$\int_0^\infty\frac{2\pi\rho\,\sigma\,d}{4\pi\varepsilon_0\varepsilon_hs^3}\,d\rho
=\frac{p\,d}{4\pi\varepsilon_0\varepsilon_h}\int_0^\infty\frac{\rho(2d^2-\rho^2)}{s^8}\,d\rho .$$

With $u=s^2$, one has $\rho\,d\rho=du/2$ and $2d^2-\rho^2=3d^2-u$. The last integral becomes

$$\frac12\int_{d^2}^{\infty}\left(\frac{3d^2}{u^4}-\frac1{u^3}\right)du=\frac12\left(\frac1{d^4}-\frac1{2d^4}\right)=\frac1{4d^4},$$

which reproduces $E_{\rm el}$. For a pore, $p$ is opposite to $E_0$, so $\sigma$ lowers the electrode's original charge density within $\rho<\sqrt2\,d$. This loss of charge beneath the pore is what weakens the field acting on it.

## 4. The self-consistent dipole

The pore responds to $E_0+E_{\rm el}$, and $E_{\rm el}$ depends on the dipole itself:

$$p=4\pi\varepsilon_0\varepsilon_h\beta a^3\left(E_0+\frac{p}{16\pi\varepsilon_0\varepsilon_hd^3}\right)=p_0+\frac{\beta}{4}\left(\frac ad\right)^3p .$$

Solving for $p$ gives the result to implement:

$$\boxed{\frac p{p_0}=\frac1{1-\dfrac{\beta}{4}\left(\dfrac ad\right)^3}} .$$

Expanding the fraction for an air pore gives

$$\frac p{p_0}=1-\frac{|\beta|}4\left(\frac ad\right)^3+O\!\left[\left(\frac ad\right)^6\right].$$

Three cases show the size and sign of the effect.

- When $\varepsilon_h\to\infty$ at fixed $\varepsilon_p=1$, $\beta\to-1/2$ and the leading reduction becomes $(a/d)^3/8$. If the formula is extrapolated to contact, $d=a$, it gives $p/p_0=8/9=0.889$, whereas the full multipole solution in this limit gives $0.902$; at contact the formula overstates the reduction by about 13% of it.
- When $\varepsilon_h\to\varepsilon_p$, both $p_0$ and the relative correction vanish.
- When $\varepsilon_p>\varepsilon_h$, $\beta>0$ and the electrode strengthens the dipole. Weakening is thus a property of a low-permittivity inclusion, not of every sphere near an electrode.

**Field in the pore.** Near the electrode the inner field is no longer uniform, but its mean is still tied to $p$. Let $F$ be the coefficient of $-r\cos\theta$ in the potential outside the pore, including the electrode's contribution. Let $E_{\rm m}$ be the corresponding coefficient inside. Matching as in Section 2 gives $F=E_{\rm m}+A/a^3$ and $\varepsilon_h(F+2A/a^3)=\varepsilon_pE_{\rm m}$. Eliminating $F$ yields $3\varepsilon_hA/a^3=(\varepsilon_p-\varepsilon_h)E_{\rm m}$, or

$$p=\frac{4\pi a^3}{3}\,\varepsilon_0(\varepsilon_p-\varepsilon_h)E_{\rm m}.$$

Each Cartesian field component is harmonic inside the pore, so its mean over the sphere equals its value at the centre, which is $E_{\rm m}$. The mean pore field therefore falls by the same factor $p/p_0$.

## 5. Where the dipole approximation first fails

The image field varies across the pore and induces a quadrupole. To find its effect, consider a potential $C_lr^lP_l(\cos\theta)$ incident on the sphere, where $P_l$ is a Legendre polynomial. The response is $A_lP_l/r^{l+1}$ outside and $B_lr^lP_l$ inside. With $A_l=\alpha a^{2l+1}$, the two boundary conditions are

$$B_l=C_l+\alpha,\qquad \varepsilon_h[lC_l-(l+1)\alpha]=\varepsilon_pl(C_l+\alpha).$$

Solving for $\alpha$,

$$A_l=-\beta_la^{2l+1}C_l,\qquad \beta_l=\frac{l(\varepsilon_p-\varepsilon_h)}{l\varepsilon_p+(l+1)\varepsilon_h},$$

and $\beta_1=\beta$. Let $R=2d$, and let $x$ be the height above the pore centre on the axis. The image dipole has the axial potential

$$\frac{A_1}{(R+x)^2}=\frac{A_1}{R^2}\left(1-\frac{2x}{R}+\frac{3x^2}{R^2}-\cdots\right).$$

Its quadratic term gives $C_2=3A_1/R^4$, hence $A_2=-3\beta_2a^5A_1/R^4$. A quadrupole potential is even under reflection in $z$, so its image must have the opposite sign to cancel it on the plane. That image has the axial potential $-A_2/(R+x)^3$, whose linear term is $+3A_2x/R^4$. The complete linear coefficient is

$$C_1=-E_0-\frac{2A_1}{R^3}+\frac{3A_2}{R^4}.$$

Inserting $A_2$ into $A_1=-\beta_1a^3C_1$,

$$A_1=\beta_1a^3\left(E_0+\frac{2A_1}{R^3}+\frac{9\beta_2a^5A_1}{R^8}\right),$$

and therefore

$$\frac p{p_0}\simeq\frac1{1-\dfrac{\beta_1}4\left(\dfrac ad\right)^3-9\beta_1\beta_2\left(\dfrac a{2d}\right)^8}.$$

The first error is of eighth order. Since $\beta_1$ and $\beta_2$ have the same sign, this term raises $p/p_0$. For an air pore it slightly reduces the weakening.

The formula was compared with a solution of the full boundary problem. In that solution, multipoles up to order 36 and their mirror reflections are matched on the pore surface by least squares. For $\varepsilon_h=2.7$:

| $d/a$ | Leading law | Dipole approximation | Full solution |
|---:|---:|---:|---:|
| 1.1 | 0.9501 | 0.9525 | 0.9544 |
| 1.5 | 0.98032 | 0.98070 | 0.98085 |
| 2.0 | 0.99170 | 0.99177 | 0.99178 |
| 3.0 | 0.99754 | 0.99755 | 0.99755 |

At $d/a=1.1$ the dipole approximation overstates the reduction by about 4% of that reduction, and the leading law by about 10%. Between $d/a=6$ and 12 the full solution gives a distance exponent of 2.9996. At $d/a=6$ the part missing from the dipole formula is 1.014 times the quadrupole term, which confirms its coefficient to within the next multipoles. An inclusion with $\varepsilon_p=10$ at $d/a=1.5$ has $p/p_0=1.037$, which confirms the reversal of sign.

## 6. Example: a pore beside a TaN barrier

Take a porous organosilicate dielectric beside a TaN barrier, with the rough values $\varepsilon_h=2.7$, $a=1$ nm, $d=1.5$ nm and $E_0=1$ MV/cm. The host skin is 0.5 nm thick. Then

$$\beta=\frac{1-2.7}{1+5.4}=-0.2656 .$$

With $E_0=10^8$ V/m and $a^3=10^{-27}$ m³, the isolated dipole is

$$p_0=4\pi\varepsilon_0(2.7)(10^{-27})(-0.2656)(10^8)=-7.98\times10^{-30}\ \text{C m},$$

or $-0.0498\,e$ nm. The leading relative correction is

$$\frac{-0.2656}{4}\left(\frac1{1.5}\right)^3=-0.0197 .$$

The self-consistent formula gives $p/p_0=1/1.0197=0.981$, a reduction of 1.93%, and $p=-7.83\times10^{-30}$ C m. The full solution gives 1.91%. The image field is $-0.019$ MV/cm, opposed to the applied field. The mean pore field falls from 1.27 to 1.24 MV/cm, so it remains above $E_0$.

## 7. Corrections for a real electrode and film

**Screening length.** A simple model lets the metal's electrons end sharply at $z=0$ and screen over a finite depth $\lambda$. Resolve the dipole's potential into lateral waves of wavenumber $q$. In the host, let a wave $e^{qz}$ reach the electrode and $-Re^{-qz}$ return. Inside a linearly screening metal with unit background permittivity, the potential is $Be^{kz}$, with $k=\sqrt{q^2+\lambda^{-2}}$. Continuity of potential and displacement at $z=0$ gives

$$1-R=B,\qquad \varepsilon_hq(1+R)=kB,\qquad\text{so}\qquad R=\frac{k-\varepsilon_hq}{k+\varepsilon_hq}.$$

Below the dipole its potential is

$$-\frac p{4\pi\varepsilon_0\varepsilon_h}\int_0^\infty qJ_0(q\rho)e^{-q(d-z)}\,dq,$$

where $J_0$ is the Bessel function. Reflecting each wave and taking $-\partial_z$ at the pore centre gives

$$E_{\rm el}=\frac p{4\pi\varepsilon_0\varepsilon_h}\int_0^\infty q^2R\,e^{-2qd}\,dq .$$

For $R=1$ the integral is $2/(2d)^3$, as before. For $q\lambda\ll1$ and $\varepsilon_hq\lambda\ll1$, $R\simeq1-2\varepsilon_hq\lambda\simeq e^{-2q\varepsilon_h\lambda}$. At large distance, screening in this model thus replaces $d$ by $d+\varepsilon_h\lambda$ in the image field.

With a rough $\lambda=0.1$ nm, the shift is 0.27 nm. The integral reduces the correction from $-1.93\%$ to $-1.17\%$; the shifted plane gives $-1.18\%$. The cubic law survives at large $d$, but at this distance the perfect-conductor amplitude exceeds the screened value by more than half of the latter.

The direction of this shift belongs to the sharp-edged model. At a real metal surface the electrons spill out beyond the positive background. For simple metals facing vacuum, the induced charge is then centred outside the background edge, by somewhat less than 0.1 nm. A shift towards the pore strengthens the electrode effect instead of weakening it. The value $-1.17\%$ therefore shows how sensitive the result is to the position of the induced charge; it is not a prediction for TaN.

**Resistivity.** At angular frequency $\omega$, a metal of resistivity $\varrho$ has relative permittivity $\varepsilon_m\simeq1+i/(\omega\varrho\varepsilon_0)$. Ignoring the screening length, $R=(\varepsilon_m-\varepsilon_h)/(\varepsilon_m+\varepsilon_h)$, which differs from unity by $2\varepsilon_h/(\varepsilon_m+\varepsilon_h)$. For a rough TaN resistivity of 200 µΩ cm at 10 GHz, this is $6\times10^{-6}$ in magnitude and can be neglected.

**Second electrode.** Let a second electrode lie at $z=L$, with the voltage fixed so that $E_0$ is unchanged. Repeated reflection places parallel images at $z=2nL\pm d$, for integer $n$. Leaving out the pore itself, the factor $2/(2d)^3$ becomes

$$\sum_{n=1}^{\infty}\frac4{(2nL)^3}+\sum_{m=0}^{\infty}\left[\frac2{(2d+2mL)^3}+\frac2{(2L-2d+2mL)^3}\right].$$

For $L=20$ nm the correction changes from $-1.930\%$ to $-1.934\%$.

**Other pores.** At porosity $f=0.20$, a cube containing one pore has edge $s=a(4\pi/3f)^{1/3}=2.76$ nm. An equal dipole at distance $s$ gives the field $-p/(4\pi\varepsilon_0\varepsilon_hs^3)$ if it lies beside the pore, and $+2p/(4\pi\varepsilon_0\varepsilon_hs^3)$ if it lies above. To leading order, and without the neighbour's image, the relative changes of the dipole are

$$-\beta(a/s)^3=+1.3\%,\qquad 2\beta(a/s)^3=-2.5\% .$$

One neighbour can therefore cancel much of the electrode effect or exceed it. The isolated-pore formula should not be used as the complete correction for a porous film. There, the dipoles and all their images have to be solved together. A simple case shows the size. Put the pores on a cubic lattice of edge $s$ with the outermost layers at $d=s/2=1.38$ nm from each electrode. The images then continue the lattice, the fixed voltage keeps the mean field at $E_0$, and each pore feels the Lorentz field $E_0+p/(3\varepsilon_0\varepsilon_hs^3)$. In the dipole approximation this gives $p/p_0=1/(1-\beta f)=0.950$ for every pore. The collective reduction of about 5% exceeds the single-pore electrode effect, and in this arrangement a pore next to the electrode is weakened no more than one in the interior.

**Relation to devices.** The nanometre pore size and porosity are rough values for porous organosilicates. The permittivity 2.7 is a rough value for the solid between the pores; the porous film as a whole has a lower one. A field of 1 MV/cm across 20 nm means 2 V, which is high for logic wiring at roughly 1 V; in this linear model the ratio $p/p_0$ does not depend on the voltage. Of the corrections sized above, those from finite screening and from neighbouring pores are the largest. Non-spherical pores, rough interfaces and atomic structure are not sized here, and a continuum skin of 0.5 nm is itself a strong idealization.

The applied field is one fifth of an assumed film breakdown field of 5 MV/cm. The mean pore field is about one quarter of the same figure, but a film's breakdown field refers to the applied field, not to the local field in a pore. The voltage across the pore is about 0.25 V. For direct tunnelling through the whole 20 nm gap, take a barrier $U(z)$ that the applied field lowers linearly from 3 eV at one electrode to 1 eV at the other. With the free-electron mass $m_e$, the WKB transmission $\exp[-2\int_0^L\sqrt{2m_eU(z)}\,dz/\hbar]$ is of order $10^{-124}$. The exponent scales as the square root of the mass, so an effective mass of $0.5m_e$ would give about $10^{-88}$, still negligible. This estimate leaves out conduction through defects.

For implementation, the boxed formula suits a well-separated pore beside a good conductor when $d\gg\varepsilon_h\lambda$. In the sharp-edged model it then overstates the electrode effect by a fraction of about $3\varepsilon_h\lambda/d$. At nanometre distances the result also depends on where the electrode's induced charge lies. For the sharp-edged metal of this section, the screened integral $I$ replaces $2/(2d)^3$, giving $p/p_0=1/(1-\beta a^3I)$. For a real interface, the position of the induced charge has to come from measurement or from an electronic-structure calculation. The numerical output below lists the values at higher precision.

## Table of computed values

```
host permittivity: 2.70; pore permittivity: 1.00
pore radius: 1.00 nm; centre to electrode: 1.50 nm
applied host field: 1.00 MV/cm
beta_1: -0.26562; beta_2: -0.33663
isolated dipole p0: -0.04981 e nm = -7.9798e-30 C m
dipole near electrode: -0.04884 e nm = -7.8258e-30 C m
image field at pore: -0.01930 MV/cm
leading relative correction: -1.968 %
dipole-approximation correction: -1.930 %
full-solution correction: -1.915 %
isolated pore field: 1.2656 MV/cm
mean pore field near electrode: 1.2414 MV/cm
distance exponent from full solution: 2.9996
eighth-order remainder / quadrupole term at d/a=6: 1.0137
p/p0 for inclusion of permittivity 10 at d/a=1.5: 1.03685
d/a, then p/p0: leading, dipole approximation, full solution
  1.1  0.950108  0.952479  0.954436
  1.5  0.980324  0.980704  0.980851
  2.0  0.991699  0.991768  0.991781
  3.0  0.997541  0.997547  0.997547
  5.0  0.999469  0.999469  0.999469
Sizes of neglected effects, rough inputs
screening length: 0.10 nm; image shift: 0.27 nm
correction with screening: -1.165 %
correction from shifted plane: -1.183 %
electrode resistivity: 200 micro-ohm cm; frequency: 10 GHz
relative image defect from resistivity: 6.01e-06
gap: 20 nm; correction with two electrodes: -1.934 %
porosity: 0.20; mean pore spacing: 2.756 nm
change by one pore beside: +1.27 %
change by one pore above: -2.54 %
assumed breakdown field: 5.0 MV/cm
pore field / breakdown field: 0.248
voltage across pore: 0.248 V
tunnel barrier: 3.0 eV; log10 transmission of gap: -124
```
